# Sign change of the Hartree-Fock inverse compressibility in a two-dimensional electron gas: a numerical check

```python
"""
Result under test: for a uniform, unpolarized, zero-thickness electron gas at T=0
in Hartree-Fock, dmu/dn = pi - sqrt(2) r_s, which changes sign at r_s = pi/sqrt(2).
Effective Hartree units: length a* = (eps/m) a0, energy Ha* = (m/eps^2) Ha.
n: sheet density, r_s = 1/sqrt(pi n), k_F = sqrt(2 pi n), mu: chemical potential,
zeta: spin polarization, F(q): factor multiplying the bare interaction 2 pi/q.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1, ellipkm1, expit

pi = np.pi
root2 = np.sqrt(2.0)


def density(rs):
    return 1.0 / (pi * rs**2)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def second_difference(func, x, h):
    return (func(x + h) - 2 * func(x) + func(x - h)) / h**2


# ---------- energy from the real-space one-body density matrix ----------
R_MAX = 1000.0
edges = np.linspace(0.0, R_MAX, 501)
node, weight = np.polynomial.legendre.leggauss(16)
half = 0.5 * (edges[1] - edges[0])
r_grid = ((edges[:-1] + half)[:, None] + half * node[None, :]).ravel()
r_weight = np.tile(half * weight, len(edges) - 1)


def spin_energy(ns):
    """Kinetic plus exchange energy per area of one spin species."""
    k = np.sqrt(4 * pi * ns)
    q, w = gauss(0.0, k, 8)
    kinetic = np.sum(w * q**3 / 2) / (2 * pi)
    matrix = k * j1(k * r_grid) / (2 * pi * r_grid)
    tail = k / (8 * pi**3 * R_MAX**2)  # integral beyond R_MAX, oscillations averaged
    return kinetic - pi * (np.sum(r_weight * matrix**2) + tail)


def energy(n, zeta=0.0):
    return spin_energy(n * (1 + zeta) / 2) + spin_energy(n * (1 - zeta) / 2)


def dmu_numeric(rs):
    n = density(rs)
    return second_difference(energy, n, 0.03 * n)


def dmu_formula(rs):
    return pi - root2 * rs


for rs in (0.7, 1.5, 2.1, 2.35, 4.0):
    n = density(rs)
    per_electron = 1 / (2 * rs**2) - 4 * root2 / (3 * pi * rs)
    assert abs(energy(n) / n - per_electron) < 1e-6
    assert abs(dmu_numeric(rs) - dmu_formula(rs)) < 1e-3
    # curvature in spin polarization equals n^2 dmu/dn
    spin_curv = second_difference(lambda z: energy(n, z), 0.0, 0.03)
    assert abs(spin_curv / n**2 - dmu_formula(rs)) < 2e-3
assert dmu_numeric(2.1) > 0 > dmu_numeric(2.35)
rs_zero = brentq(dmu_numeric, 1.5, 3.0)
assert abs(rs_zero - pi / root2) < 1e-3


# ---------- exchange self-energy from the momentum disc ----------
def self_energy(k, kf):
    def ring(p):
        return p * 4 / (k + p) * ellipkm1(((k - p) / (k + p))**2)
    total = quad(ring, 0, min(k, kf), epsabs=1e-11, limit=200)[0]
    if k < kf:
        total += quad(ring, k, kf, epsabs=1e-11, limit=200)[0]
    return -total / (2 * pi)


for rs in (0.7, 2.5):
    n, kf = density(rs), root2 / rs
    h = 1e-3 * n
    mu_from_energy = (energy(n + h) - energy(n - h)) / (2 * h)
    sigma = self_energy(kf, kf)
    assert abs(sigma + 2 * kf / pi) < 1e-7
    assert abs(mu_from_energy - (kf**2 / 2 + sigma)) < 1e-5

# the slope of the self-energy at k_F grows without limit, by ln(10)/pi per decade
slopes = [(self_energy(1.0, 1.0) - self_energy(1 - d, 1.0)) / d
          for d in (1e-3, 1e-4)]
slope_growth = slopes[1] - slopes[0]
assert abs(slope_growth - np.log(10) / pi) < 0.01

# ---------- spin polarization within uniform Hartree-Fock ----------
rs_pol = brentq(lambda r: energy(density(r), 1.0) - energy(density(r)), 1.5, 3.0)
assert abs(rs_pol - 3 * pi / (8 * (2 - root2))) < 1e-4
n_pol = density(rs_pol)
assert all(energy(n_pol, z) > energy(n_pol) for z in np.linspace(0.1, 0.9, 9))
h = 1e-3 * n_pol
mu_pair = [(energy(n_pol + h, z) - energy(n_pol - h, z)) / (2 * h)
           for z in (0.0, 1.0)]
mu_drop = mu_pair[1] - mu_pair[0]
assert mu_drop > 0


# ---------- finite thickness: Fang-Howard profile z^2 exp(-b z) ----------
# The slopes hold b fixed while n varies and leave out the direct-field and
# confinement energies. A profile that follows the density gives smaller slopes
# and a sign change at a higher density.
def profile_b(n):
    return (16.5 * pi * n)**(1 / 3)


def thick_factor(q, b):
    x = q / b
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def exchange_weight(kf, factor):
    t, w = gauss(0.0, pi / 2, 80)
    return np.sum(w * np.sin(t) * factor(2 * kf * np.sin(t)))


def profile_energy(b, n):
    def tail(z):
        return np.exp(-b * z) * (1 + b * z + (b * z)**2 / 2)
    return b**2 / 8 + 2 * pi * n * quad(lambda z: tail(z)**2, 0, 40 / b)[0]


best = minimize_scalar(lambda b: profile_energy(b, 0.06), bounds=(0.3, 5),
                       method="bounded", options={"xatol": 1e-8})
assert abs(best.x - profile_b(0.06)) < 1e-4


def rho(z):  # profile with b = 1
    return 0.5 * z**2 * np.exp(-z)


overlap = 2 * dblquad(lambda y, z: rho(z) * rho(y) * np.exp(-0.7 * (z - y)),
                      0, 40, 0, lambda z: z, epsabs=1e-8)[0]
assert abs(overlap - thick_factor(0.7, 1.0)) < 1e-5


def mu_x_disc(kf, b):
    """Exchange part of mu from a grid over the Fermi disc, profile fixed."""
    p, wp = gauss(0.0, kf, 200)
    a, wa = gauss(0.0, pi, 200)
    q = np.sqrt((kf - p[:, None])**2
                + 4 * kf * p[:, None] * np.sin(a[None, :] / 2)**2)
    extra = 2 * np.sum(np.outer(wp * p, wa) * (thick_factor(q, b) - 1) / q)
    return self_energy(kf, kf) - extra / (2 * pi)


k_test, b_test = 0.6, 1.4
numeric = (mu_x_disc(k_test + 0.01, b_test)
           - mu_x_disc(k_test - 0.01, b_test)) / 0.02
formula = -2 / pi * exchange_weight(k_test, lambda q: thick_factor(q, b_test))
assert abs(numeric - formula) < 1e-3


def thick_weight(rs):
    b = profile_b(density(rs))
    return exchange_weight(root2 / rs, lambda q: thick_factor(q, b))


def dmu_thick(rs):
    return pi - root2 * rs * thick_weight(rs)


rs_thick = brentq(dmu_thick, 2.0, 15.0)

# image potential of a gate at distance d: factor 1 - exp(-2 q d)
image = quad(lambda q: np.exp(-2 * q * 1.5) * j0(2.0 * q), 0, 20)[0]
assert abs(image - 1 / np.sqrt(2.0**2 + 3.0**2)) < 1e-7


# ---------- temperature, first order in the Coulomb interaction ----------
def thermal_exchange(n, temp):
    mu = temp * np.log(np.expm1(pi * n / temp))
    k_top = np.sqrt(2 * (max(mu, 0.0) + 40 * temp))
    rate = 2 * np.sqrt(2 * mu + 2j * pi * temp).imag
    k, wk = gauss(0.0, k_top, 300)
    r, wr = gauss(0.0, 32 / rate, 500)
    occupation = expit(-(k**2 / 2 - mu) / temp)
    matrix = j0(np.outer(r, k)) @ (wk * k * occupation) / (2 * pi)
    return -2 * pi * np.sum(wr * matrix**2)


def thermal_parts(n, temp):
    free = pi / (-np.expm1(-pi * n / temp))
    exch = second_difference(lambda x: thermal_exchange(x, temp), n, 0.03 * n)
    return free, exch


n_test = density(pi / root2)
cold = thermal_parts(n_test, 0.05 * pi * n_test)[1]
assert abs(cold / (-pi) - 1) < 0.03  # remainder: (kT/E_F)^2 up to a logarithm
t_hot = 100 * pi * n_test
hot = thermal_parts(n_test, t_hot)[1]
assert abs(hot / (-pi**1.5 / (2 * np.sqrt(t_hot))) - 1) < 0.03


def ideal_density(mu, temp):
    return quad(lambda e: expit((mu - e) / temp) / pi, 0, 40)[0]


dn = (ideal_density(0.301, 0.4) - ideal_density(0.299, 0.4)) / 0.002
free_test = thermal_parts(ideal_density(0.3, 0.4), 0.4)[0]
assert abs(1 / dn - free_test) < 1e-4


# ---------- correlation: Tanatar-Ceperley fit, unpolarized liquid ----------
def corr_density(n):
    x = (pi * n)**-0.25
    top = -0.3568 * (1 + 1.13 * x)
    return n * 0.5 * top / (1 + 1.13 * x + 0.9052 * x**2 + 0.4165 * x**3)


def dmu_corr(rs):
    n = density(rs)
    return second_difference(corr_density, n, 0.003 * n)


rs_corr = brentq(lambda r: dmu_formula(r) + dmu_corr(r), 1.2, 3.0)

# ---------- worked example: AlGaN/GaN type channel, rough values ----------
mass, eps, gate_nm, mobility, kelvin = 0.20, 9.5, 20.0, 5000.0, 300.0
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_mev = sc.physical_constants["Hartree energy in eV"][0] * 1e3
a_nm = bohr_nm * eps / mass
ha_mev = hartree_mev * mass / eps**2
n_unit = 1e14 / a_nm**2               # cm^-2 per effective unit of density
slope_unit = ha_mev / (n_unit / 1e12)  # meV per 1e12 cm^-2
kt_mev = sc.k * kelvin / sc.e * 1e3
temp = kt_mev / ha_mev
tau = mass * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / tau / sc.e * 1e3

# equivalent length eps eps0 (dmu/dn)/e^2, in SI and in effective units
si_slope = pi * slope_unit * 1e-3 * sc.e / 1e16
si_length = eps * sc.epsilon_0 * si_slope / sc.e**2 * 1e9
assert abs(si_length - a_nm / 4) < 1e-6

print(f"r_s at sign change, numerical: {rs_zero:.4f}; pi/sqrt2: {pi/root2:.4f}")
print(f"k_F at sign change: {root2/(pi/root2):.4f} 1/a*")
print(f"self-energy slope growth per decade: {slope_growth:.4f} Ha* a*")
print(f"r_s of full polarization in HF: {rs_pol:.4f}")
print(f"drop of mu there as n rises: {mu_drop:.4f} Ha* = {mu_drop*ha_mev:.2f} meV")
print(f"r_s at sign change with correlation: {rs_corr:.3f}")
print(f"r_s at sign change, fixed Fang-Howard profile: {rs_thick:.3f}")
print(f"inputs: mass {mass:.2f} m_e, permittivity {eps:.1f}")
print(f"inputs: gate {gate_nm:.0f} nm, mobility {mobility:.0f} cm2/Vs")
print(f"a*: {a_nm:.4f} nm; Ha*: {ha_mev:.2f} meV")
print(f"unit of dmu/dn: {slope_unit:.4f} meV per 1e12 cm^-2")
n_crit = density(pi / root2) * n_unit
print(f"critical density, ideal: {n_crit:.4e} cm^-2")
print(f"critical density, correlation: {density(rs_corr)*n_unit:.3e} cm^-2")
print(f"critical density, fixed profile: {density(rs_thick)*n_unit:.3e} cm^-2")
print(f"HF polarization density: {n_pol*n_unit:.3e} cm^-2")
print(f"kT at {kelvin:.0f} K: {kt_mev:.2f} meV")
print(f"hbar/tau, transport time from mobility: {broadening:.2f} meV")
print("dmu/dn below in meV per 1e12 cm^-2")
for label, n_cm in (("on-state", 8e12), ("critical", n_crit), ("pinch-off", 5e11)):
    n = n_cm / n_unit
    rs = 1 / np.sqrt(pi * n)
    kf = root2 / rs
    total = dmu_formula(rs)
    free_t, exch_t = thermal_parts(n, temp)
    gate = exchange_weight(kf, lambda q: 1 - np.exp(-2 * q * gate_nm / a_nm))
    s = slope_unit
    print(f"[{label}] n: {n_cm:.3e} cm^-2, r_s: {rs:.4f}")
    print(f"  E_F: {pi*n*ha_mev:.2f} meV, K0/K: {total/pi + 0.0:.4f}")
    print(f"  free: {pi*s:.3f}, exchange: {-root2*rs*s:.3f}, sum: {total*s:.3f}")
    print(f"  equivalent length: {a_nm*total/(4*pi):.3f} nm")
    print(f"  mean depth of profile: {3/profile_b(n)*a_nm:.2f} nm")
    print(f"  exchange factor, fixed profile: {thick_weight(rs):.4f}, gate: {gate:.4f}")
    print(f"  sum with fixed profile: {dmu_thick(rs)*s:.3f}")
    print(f"  correlation part: {dmu_corr(rs)*s:.3f}")
    print(f"  300 K free: {free_t*s:.2f}, exchange: {exch_t*s:.2f}, "
          f"sum: {(free_t+exch_t)*s:.2f}")
print("all assertions hold")
```

It prints:

```
r_s at sign change, numerical: 2.2213; pi/sqrt2: 2.2214
k_F at sign change: 0.6366 1/a*
self-energy slope growth per decade: 0.7325 Ha* a*
r_s of full polarization in HF: 2.0111
drop of mu there as n rises: 0.0618 Ha* = 3.73 meV
r_s at sign change with correlation: 2.034
r_s at sign change, fixed Fang-Howard profile: 4.531
inputs: mass 0.20 m_e, permittivity 9.5
inputs: gate 20 nm, mobility 5000 cm2/Vs
a*: 2.5136 nm; Ha*: 60.30 meV
unit of dmu/dn: 3.8100 meV per 1e12 cm^-2
critical density, ideal: 1.0209e+12 cm^-2
critical density, correlation: 1.218e+12 cm^-2
critical density, fixed profile: 2.453e+11 cm^-2
HF polarization density: 1.246e+12 cm^-2
kT at 300 K: 25.85 meV
hbar/tau, transport time from mobility: 1.16 meV
dmu/dn below in meV per 1e12 cm^-2
[on-state] n: 8.000e+12 cm^-2, r_s: 0.7936
  E_F: 95.76 meV, K0/K: 0.6428
  free: 11.969, exchange: -4.276, sum: 7.694
  equivalent length: 0.404 nm
  mean depth of profile: 2.54 nm
  exchange factor, fixed profile: 0.3452, gate: 0.9997
  sum with fixed profile: 10.493
  correlation part: -0.115
  300 K free: 12.27, exchange: -4.64, sum: 7.63
[critical] n: 1.021e+12 cm^-2, r_s: 2.2214
  E_F: 12.22 meV, K0/K: -0.0000
  free: 11.969, exchange: -11.969, sum: -0.000
  equivalent length: -0.000 nm
  mean depth of profile: 5.04 nm
  exchange factor, fixed profile: 0.4293, gate: 0.9975
  sum with fixed profile: 6.831
  correlation part: -1.215
  300 K free: 31.78, exchange: -13.08, sum: 18.70
[pinch-off] n: 5.000e+11 cm^-2, r_s: 3.1743
  E_F: 5.98 meV, K0/K: -0.4289
  free: 11.969, exchange: -17.103, sum: -5.134
  equivalent length: -0.270 nm
  mean depth of profile: 6.40 nm
  exchange factor, fixed profile: 0.4596, gate: 0.9949
  sum with fixed profile: 4.108
  correlation part: -2.482
  300 K free: 57.92, exchange: -14.57, sum: 43.35
all assertions hold
```
